# Dipolar and crystal-field direct spin-lattice relaxation in two model ions: test program

```python
# Direct (one-phonon) spin-lattice relaxation: Waller (dipolar) vs crystal field + spin-orbit.
# H1 = V_ij u_ij, u_ij = d_j u_i, M = <f|V|i>; high T: W = K w^2 F, K = kT/(2 pi hbar^2 rho),
# F = A_l aL + A_t aT, aL = v_l^-5, aT = v_t^-5.  Results under test (Waller and S=1 field-averaged):
#  Waller : 1/T1 = 34 (4/3)S(S+1) K w^2 z d^2 (33/200 aL + 21/100 aT), d = mu0 g^2 muB^2/(4 pi a^3)
#  S=1 d8 : 1/T1 = (17/2) K w^2 Gbar^2 (2/15 aL + 1/5 aT), Gbar^2 = (2 GE^2 + 3 GT^2)/5,
#           GE = 2 p lam^2/Delta, GT = 4 eta lam^2/Delta, eta = (2Delta+15B)/(2Delta+27B)
#  S=1/2  : 1/T1 = 2 K w^2 m^2 (2/15 aL + 8/15 aT), m ~ (ge-1) muB B lam/Delta (axial L=1 model, field along its axis only)
# z = sum (a/r)^6; Delta ligand-field gap; B Racah; lam spin-orbit; e_sigma ~ R^-p. Energies in cm^-1.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

muB = sc.physical_constants['Bohr magneton'][0]
ge = abs(sc.physical_constants['electron g factor'][0])
cm = sc.h*sc.c*100
kron, eye = np.kron, np.eye
def close(a, b, tol): assert abs(a/b - 1) < tol, (a, b)

def spin(S):
    m = np.arange(S, -S-1, -1)
    p = np.diag(np.sqrt(S*(S+1) - m[1:]*(m[1:]+1)), 1).astype(complex)
    return [(p+p.T)/2, (p-p.T)/2j, np.diag(m).astype(complex)]

def ang(M):
    nn = np.sum(abs(M)**2, axis=(-1, -2))
    tt = np.einsum('...ij,...ji->...', M, M.conj()).real
    Al = (abs(np.einsum('...ii->...', M))**2 + nn + tt)/15
    return Al, nn/3 - Al

def coupling(Hu, h=1e-5):   # V_ij = dH/du_ij by central differences
    V = []
    for i in range(3):
        for j in range(3):
            u = np.zeros((3, 3)); u[i, j] = h
            V.append((Hu(u) - Hu(-u))/(2*h))
    return np.array(V).reshape(3, 3, *V[0].shape)

def elements(H, V, n=None):
    E, U = np.linalg.eigh(H); E, U = E[:n], U[:, :n]
    return E, np.transpose(U.conj().T @ V @ U, (2, 3, 0, 1))

def relax(H, V, aL, aT, n=None):   # initial decay of populations ~ E under the high-T rate matrix
    E, M = elements(H, V, n); Al, At = ang(M)
    W = (E[:, None]-E[None, :])**2*(aL*Al + aT*At)
    R = W - np.diag(W.sum(0)); x = E - E.mean()
    return -(x @ R @ x)/(x @ x)

# golden rule by explicit sum over phonon modes of a box (hbar = rho = 1, side 2 pi);
# Gaussian delta of width 1.2 biases k^3 by 3 sigma^2/k0^2 < 0.7 %
rng = np.random.default_rng(1)
M = rng.normal(size=(3, 3)) + 1j*rng.normal(size=(3, 3))
ax = np.arange(-53, 54.); k = np.stack(np.meshgrid(ax, ax, ax), -1).reshape(-1, 3)
kn = np.linalg.norm(k, axis=1); w0, sg = 45.0, 1.2
for v, br in ((1.8, 0), (1.0, 1)):
    sel = abs(kn - w0/v) < 6*sg; q = kn[sel]; kh = k[sel]/q[:, None]; Mk = kh @ M.T
    e1 = np.cross(kh, [0.3137, 0.5271, 0.8113]); e1 /= np.linalg.norm(e1, axis=1)[:, None]
    amp = sum(abs(np.sum(e*Mk, 1))**2 for e in ([kh] if br == 0 else [e1, np.cross(kh, e1)]))
    dl = np.exp(-(q-w0/v)**2/(2*sg**2))/(sg*np.sqrt(2*np.pi)*v)
    close(2*np.pi*np.sum(q**2/(2*(2*np.pi)**3*v*q)*amp*dl), w0**3/(2*np.pi)*ang(M)[br]/v**5, 0.015)

# Waller mechanism: clusters with Zeeman energy 1 and dipolar constant C
def cluster(pos, S, C):
    N, s = len(pos), spin(S); D = len(s[0])
    op = [[kron(kron(eye(D**i), s[a]), eye(D**(N-1-i))) for a in range(3)] for i in range(N)]
    def Hdd(u):
        P = pos + pos @ u.T; H = 0
        for i in range(N):
            for j in range(i):
                r = P[i]-P[j]; R = np.linalg.norm(r); T = (eye(3) - 3*np.outer(r, r)/R**2)/R**3
                H = H + C*sum(T[a, b]*op[i][a] @ op[j][b] for a in range(3) for b in range(3))
        return H
    return sum(o[2] for o in op) + Hdd(np.zeros((3, 3))), coupling(Hdd)

def pair_formula(c, S, aL, aT):
    c2, s2 = c*c, 1-c*c
    F = lambda w, n: aL*(w+2*n)/15 + aT*(4*w-2*n)/15
    F1 = F((45*c2*s2+18*c2+9*s2)/16, 81*c2*s2/16); F2 = F(45*s2**2/16+4.5*s2, 81*s2**2/16)
    return 4*S*(S+1)/3*2*(F1 + 4*F2)
def waller(S, zd2, aL, aT): return 34*4*S*(S+1)/3*zd2*(33/200*aL + 21/100*aT)

C0 = 1e-4; pos = np.array([[0, 0, 0], [0.6, 0.2, 0.9], [-0.8, 0.7, 0.3]])
xg, wg = np.polynomial.legendre.leggauss(4)
for S in (0.5, 1.0):
    H, V = cluster(pos, S, C0)
    for aL, aT in ((1, 0), (0, 1)):
        tot = 0
        for i in range(3):
            for j in range(3):
                if i != j:
                    r = pos[i]-pos[j]; R = np.linalg.norm(r)
                    tot += (C0/R**3)**2*pair_formula(r[2]/R, S, aL, aT)/3
        close(relax(H, V, aL, aT), tot, 2e-3)
        av = sum(w/2*relax(*cluster(np.array([[0, 0, 0], [np.sqrt(1-x*x), 0, x]]), S, C0), aL, aT)
                 for x, w in zip(xg, wg))
        close(av, waller(S, C0**2, aL, aT), 2e-3)
# true Bose factors at hbar w/kT = 0.115: magnetization mode of the pair, O(x^2) deviation allowed
th, kT = 1.2, 1/0.115
E, M = elements(*cluster(np.array([[0, 0, 0], [np.sin(th), 0, np.cos(th)]]), 0.5, C0))
up = E[:, None]-E[None, :] + eye(4)
W = ang(M)[1]*up**3/np.expm1(up/kT)*(1-eye(4))
ev, U = np.linalg.eigh(np.sqrt(W*W.T) - np.diag(W.sum(0)))
close(-ev[np.argmax(abs((E-E.mean()) @ U))], kT*C0**2*pair_formula(np.cos(th), 0.5, 0, 1), 0.01)
# simple-cubic lattice sum: direct sum plus tail against theta-function integral
z = np.sum(kn[(kn > 0) & (kn <= 50)]**-6.0) + 4*np.pi/(3*50.0**3)
nn_ = np.arange(1, 12)
th3 = lambda t: 1+2*np.exp(-t*nn_**2).sum() if t > np.pi else np.sqrt(np.pi/t)*(1+2*np.exp(-np.pi**2/t*nn_**2).sum())
fz = lambda t: t*t*(th3(t)**3-1)/2
close(z, quad(fz, 0, np.pi)[0] + quad(fz, np.pi, 60)[0], 1e-5)

# d8 ion: two holes, orbitally antisymmetric triplets (3F + 3P), angular-overlap ligand field;
# singlets, which enter GE and GT at the same order lam^2, are left out
r3 = np.sqrt(3)/2; A = [np.diag([-.5, -.5, 1]), r3*np.diag([1., -1, 0])]
for a, b in ((0, 1), (0, 2), (1, 2)):
    m_ = np.zeros((3, 3)); m_[a, b] = m_[b, a] = r3; A.append(m_)
l1 = []
for a in range(3):
    J = np.zeros((3, 3)); J[(a+1) % 3, (a+2) % 3] = -1; J[(a+2) % 3, (a+1) % 3] = 1
    l1.append(np.array([[-1j*np.trace(Aj @ (Ak@J - J@Ak))/1.5 for Ak in A] for Aj in A]))
assert np.allclose(l1[0]@l1[1] - l1[1]@l1[0], 1j*l1[2])
I5 = eye(5)
Wa = np.array([kron(I5[i], I5[j]) - kron(I5[j], I5[i]) for i in range(5) for j in range(i)]).T/np.sqrt(2)
two = lambda o: Wa.T @ (kron(o, I5) + kron(I5, o)) @ Wa
L = [two(x) for x in l1]; P3 = (12*eye(10) - sum(x@x for x in L))/10
assert np.allclose(P3@P3, P3) and abs(np.trace(P3)-3) < 1e-9
S1 = spin(1.0); lig = np.vstack([eye(3), -eye(3)])
def field_d8(u, De, p):
    v = 0
    for R0 in lig:
        R = R0 + u@R0; d_ = np.linalg.norm(R); f = np.array([R@Ak@R for Ak in A])/d_**2
        v = v + De/3*d_**-p*np.outer(f, f)
    return kron(-two(v), eye(3))
def H_d8(De, Br, lam, b):   # b = muB * field vector
    return (field_d8(np.zeros((3, 3)), De, 5) + 15*Br*kron(P3, eye(3)) + sum(lam*kron(L[a], S1[a])
            + b[a]*(kron(L[a], eye(3)) + ge*kron(eye(10), S1[a])) for a in range(3)))
def G_d8(De, Br, lam, p):
    eta = (2*De+15*Br)/(2*De+27*Br); GE, GT = 2*p*lam**2/De, 4*eta*lam**2/De
    return eta, GE, GT, np.sqrt((2*GE**2+3*GT**2)/5)
def avg_d8(De, Br, lam, b, V, aL, aT):
    return sum(w/16*relax(H_d8(De, Br, lam, b*np.array([np.sqrt(1-x*x)*np.cos(f), np.sqrt(1-x*x)*np.sin(f), x])),
               V, aL, aT, 3) for x, w in zip(xg, wg) for f in np.arange(8)*np.pi/4 + 0.1)
De, bs, ls = 9000., 1e-3, -10.   # small lambda: higher orders ~ lambda/Delta
for Br, p in ((0., 5), (900., 5), (5000., 3)):
    V = coupling(lambda u: field_d8(u, De, p)); eta, GE, GT, Gb = G_d8(De, Br, ls, p)
    H = H_d8(De, Br, ls, [0, 0, bs]); E, M = elements(H, V, 3); w = (E[2]-E[0])/2
    close(w/bs - ge, -8*ls/De, 0.02)
    close(abs(M[0, 2, 0, 0]-M[0, 2, 1, 1]), GE, 0.02)
    close(abs(M[1, 2, 0, 2]+M[1, 2, 2, 0]), GT/np.sqrt(2), 0.02)
    assert abs(M[1, 2, 0, 2]-M[1, 2, 2, 0]) < 1e-2*GT
    close(relax(H, V, 0, 1, 3), w*w*(4*GE**2+4.5*GT**2)/5, 0.03)
    close(avg_d8(De, Br, ls, bs, V, 1, 0), 8.5*w*w*Gb**2*2/15, 0.03)
    close(avg_d8(De, Br, ls, bs, V, 0, 1), 8.5*w*w*Gb**2/5, 0.03)
    M0 = elements(H_d8(De, Br, 0., [0, 0, bs]), V, 3)[1]
    assert abs(M0[0, 1]).max() + abs(M0[0, 2]).max() < 1e-5   # no spin flip without spin-orbit

# Kramers doublet: axial L=1 model whose axis is a material line
Sh = spin(0.5)
def field_k(u, D):
    R = np.array([0, 0, 1.]) + u[:, 2]; d_ = np.linalg.norm(R); Ln = sum(R[a]*S1[a] for a in range(3))/d_
    return D*d_**-5*kron(Ln@Ln, eye(2))
def H_k(D, lam, b):
    return (field_k(np.zeros((3, 3)), D) + sum(lam*kron(S1[a], Sh[a]) for a in range(3))
            + b*(kron(S1[2], eye(2)) + ge*kron(eye(3), Sh[2])))
def kram(D, lam):
    al = 0.5*np.arctan(np.sqrt(2)*lam/(D-lam/2)); c, s = np.cos(al), -np.sin(al); t = 2*np.sqrt(2)*c*s
    gp, gt, j = ge*c*c+(2-ge)*s*s, ge*c*c+t, c*c+t
    return gp, gt, j, abs(gp*j-gt)/2
Dk, lk = 4000., 200.; Vk = coupling(lambda u: field_k(u, Dk))
M0 = elements(H_k(Dk, lk, 0.), Vk, 2)[1]
assert abs(M0[0, 1]).max() < 1e-6 and abs(M0[0, 0]-M0[1, 1]).max() < 1e-6
close(abs(elements(H_k(Dk, 4., 0.01), Vk, 2)[1][0, 1, 0, 2]), (ge-1)*0.01*4/Dk, 0.01)

# worked example
rho, vl, vt, T, Bf, a = 3000., 5400., 3000., 4., 0.3, 0.6e-9
Br, lam, p = 900., -300., 5
aL, aT = vl**-5, vt**-5; b = muB*Bf/cm; pre = sc.k*T/(2*np.pi*sc.hbar**4*rho)*cm**4
dip = lambda g: sc.mu_0/(4*np.pi)*(g*muB)**2/a**3/cm
g = ge - 8*lam/De; w = g*b; d = dip(g); eta, GE, GT, Gb = G_d8(De, Br, lam, p)
RW = pre*w*w*waller(1, z*d*d, aL, aT); RC = pre*8.5*w*w*Gb**2*(2/15*aL + aT/5)
kap = RW/RC/(z*(d/Gb)**2); assert 56/5 < kap < 66/5
V = coupling(lambda u: field_d8(u, De, p)); E = elements(H_d8(De, Br, lam, [0, 0, b]), V, 3)[0]
gx = (E[2]-E[0])/(2*b); RCx = pre*avg_d8(De, Br, lam, b, V, aL, aT)
RWx = pre*(gx*b)**2*waller(1, z*dip(gx)**2, aL, aT)
assert 0.5 < RCx/RC < 2 and RWx/RCx < 1e-4   # lowest order in lambda/Delta is an estimate here
gp, gt, j, mb = kram(Dk, lk); dk = dip(ge)
E, M = elements(H_k(Dk, lk, b), Vk, 2); close(E[1]-E[0], gp*b, 1e-4); close(abs(M[0, 1, 0, 2]), mb*b, 1e-3)
RK = pre*2*(gp*b)**2*(mb*b)**2*(2/15*aL + 8/15*aT); close(pre*relax(H_k(Dk, lk, b), Vk, aL, aT, 2), RK, 2e-3)
RWk = pre*(gp*b)**2*waller(0.5, z*dk*dk, aL, aT); rk = RWk/RK; assert rk > 1
bx = b*np.sqrt(rk)
close(relax(H_k(Dk, lk, bx), Vk, aL, aT, 2), (gp*bx)**2*waller(0.5, z*dk*dk, aL, aT), 2e-3)

om = w*cm/sc.hbar
print(f"rho = {rho:.0f} kg/m^3, v_l = {vl:.0f} m/s, v_t = {vt:.0f} m/s")
print(f"T = {T:.0f} K, B = {Bf} T, a = {a*1e9:.1f} nm, f = 1")
print(f"S=1 ion: Delta = {De:.0f}, Racah B = {Br:.0f}, lambda = {lam:.0f} cm^-1, p = {p}")
print(f"S=1/2 ion: Delta = {Dk:.0f}, lambda = {lk:.0f} cm^-1")
for lab, val, un in [
    ("g_e", ge, ""), ("muB B", b, "cm^-1"), ("kT", sc.k*T/cm, "cm^-1"), ("lattice sum z", z, ""),
    ("v_l^-5", aL, "s^5/m^5"), ("v_t^-5", aT, "s^5/m^5"),
    ("K = kT/(2 pi hbar^2 rho)", sc.k*T/(2*np.pi*sc.hbar**2*rho), "m^5 J^-2 s^-4"),
    ("S=1 g", g, ""), ("S=1 hbar omega", w, "cm^-1"), ("S=1 omega", om, "rad/s"),
    ("S=1 frequency", om/2e9/np.pi, "GHz"), ("2 hbar omega/kT", 2*w*cm/(sc.k*T), ""),
    ("k_t a at 2 omega", 2*om*a/vt, ""), ("d sqrt(z)/hbar omega", d*np.sqrt(z)/w, ""),
    ("S=1 d", d, "cm^-1"), ("eta", eta, ""), ("G_E", GE, "cm^-1"), ("G_T", GT, "cm^-1"),
    ("Gbar", Gb, "cm^-1"), ("d/Gbar", d/Gb, ""), ("kappa", kap, ""),
    ("S=1 Waller rate", RW, "s^-1"), ("S=1 Waller T1", 1/RW, "s"),
    ("S=1 crystal-field rate", RC, "s^-1"), ("S=1 crystal-field T1", 1/RC, "s"),
    ("S=1 ratio Waller/cf", RW/RC, ""), ("S=1 log10 ratio", np.log10(RW/RC), ""),
    ("S=1 triplet-basis g", gx, ""), ("S=1 triplet-basis cf rate", RCx, "s^-1"), ("S=1 Waller rate, triplet-basis g", RWx, "s^-1"),
    ("S=1 triplet-basis ratio", RWx/RCx, ""), ("break-even Gbar*", d*np.sqrt(kap*z), "cm^-1"),
    ("S=1/2 g_par", gp, ""), ("S=1/2 g_perp", gt, ""), ("S=1/2 j", j, ""),
    ("S=1/2 hbar omega", gp*b, "cm^-1"), ("S=1/2 d", dk, "cm^-1"), ("S=1/2 m", mb*b, "cm^-1"),
    ("S=1/2 m leading order", (ge-1)*b*lk/Dk, "cm^-1"), ("S=1/2 ratio/(z d^2/m^2)", rk/(z*(dk/(mb*b))**2), ""),
    ("S=1/2 Waller rate", RWk, "s^-1"), ("S=1/2 Waller T1", 1/RWk, "s"),
    ("S=1/2 crystal-field rate", RK, "s^-1"), ("S=1/2 crystal-field T1", 1/RK, "s"),
    ("S=1/2 ratio averaged Waller/axial-field cf", rk, ""), ("crossover field B* (high-T limit, axial-field cf)", Bf*np.sqrt(rk), "T"),
    ("crossover occupation f* (axial-field cf)", 1/rk, ""), ("S=1/2 ratio at f = 1e-4 (axial-field cf)", rk*1e-4, ""),
    ("(Gbar/m)^2", (Gb/(mb*b))**2, "")]:
    print(f"{lab} = {val:.4g} {un}".rstrip())
print("checks complete")
```

Printed output:

```
rho = 3000 kg/m^3, v_l = 5400 m/s, v_t = 3000 m/s
T = 4 K, B = 0.3 T, a = 0.6 nm, f = 1
S=1 ion: Delta = 9000, Racah B = 900, lambda = -300 cm^-1, p = 5
S=1/2 ion: Delta = 4000, lambda = 200 cm^-1
g_e = 2.002
muB B = 0.1401 cm^-1
kT = 2.78 cm^-1
lattice sum z = 8.402
v_l^-5 = 2.178e-19 s^5/m^5
v_t^-5 = 4.115e-18 s^5/m^5
K = kT/(2 pi hbar^2 rho) = 2.634e+41 m^5 J^-2 s^-4
S=1 g = 2.269
S=1 hbar omega = 0.3178 cm^-1
S=1 omega = 5.986e+10 rad/s
S=1 frequency = 9.527 GHz
2 hbar omega/kT = 0.2286
k_t a at 2 omega = 0.02394
d sqrt(z)/hbar omega = 0.09413
S=1 d = 0.01032 cm^-1
eta = 0.7447
G_E = 100 cm^-1
G_T = 29.79 cm^-1
Gbar = 67.32 cm^-1
d/Gbar = 0.0001533
kappa = 11.27
S=1 Waller rate = 0.0272 s^-1
S=1 Waller T1 = 36.76 s
S=1 crystal-field rate = 1.223e+04 s^-1
S=1 crystal-field T1 = 8.178e-05 s
S=1 ratio Waller/cf = 2.225e-06
S=1 log10 ratio = -5.653
S=1 triplet-basis g = 2.255
S=1 triplet-basis cf rate = 9372 s^-1
S=1 Waller rate, triplet-basis g = 0.02621 s^-1
S=1 triplet-basis ratio = 2.797e-06
break-even Gbar* = 0.1004 cm^-1
S=1/2 g_par = 2
S=1/2 g_perp = 1.897
S=1/2 j = 0.8964
S=1/2 hbar omega = 0.2801 cm^-1
S=1/2 d = 0.008037 cm^-1
S=1/2 m = 0.007345 cm^-1
S=1/2 m leading order = 0.007019 cm^-1
S=1/2 ratio/(z d^2/m^2) = 6.881
S=1/2 Waller rate = 0.004805 s^-1
S=1/2 Waller T1 = 208.1 s
S=1/2 crystal-field rate = 6.943e-05 s^-1
S=1/2 crystal-field T1 = 1.44e+04 s
S=1/2 ratio averaged Waller/axial-field cf = 69.21
crossover field B* (high-T limit, axial-field cf) = 2.496 T
crossover occupation f* (axial-field cf) = 0.01445
S=1/2 ratio at f = 1e-4 (axial-field cf) = 0.006921
(Gbar/m)^2 = 8.401e+07
checks complete
```
